# The Unrelaxed NEVPT2 Density and Frozen Natural Orbitals for Multireference States

The cost of a correlated calculation on a multireference state grows with the number of virtual orbitals. To reduce it by keeping only some of them, one must decide which and how many. Dropping those of highest orbital energy ignores how strongly each one takes part in the correlation. One measure of this is the occupation each virtual orbital acquires when the reference is corrected to first order. That occupation is contained in the second-order one-particle density of $N$-electron valence perturbation theory, NEVPT2. Before it is used, one must know which parts of this density are complete at second order and which are not.

Let $i,j$ denote core orbitals, $t,u,v,w$ active orbitals and $a,b,c$ virtual orbitals; $p,q,r,s$ are general. All orbitals and wave functions are real, and the algebra is in atomic units. The spin-summed excitation operator is $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$, and

$$H=\sum_{pq}h_{pq}E_{pq}+\tfrac12\sum_{pqrs}\sum_{\sigma\tau}(pq|rs)\,a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}.$$

The reference $|0\rangle$ is a normalized singlet with doubly occupied core and empty virtual orbitals, and it diagonalizes $H$ within the complete active space (CAS) with energy $E_0$. Its density is $D^{(0)}_{pq}=\langle0|E_{pq}|0\rangle$. The zeroth-order operator is the Dyall Hamiltonian,

$$H_0=C+\sum_{ij}f_{ij}E_{ij}+\sum_{ab}f_{ab}E_{ab}+H_{\rm act},$$

where $f_{pq}=h_{pq}+\sum_{rs}D^{(0)}_{rs}[(pq|rs)-\tfrac12(pr|sq)]$ and

$$H_{\rm act}=\sum_{tu}h^{\rm eff}_{tu}E_{tu}+\tfrac12\sum_{tuvw}(tu|vw)(E_{tu}E_{vw}-\delta_{uv}E_{tw}),$$

with $h^{\rm eff}_{tu}=h_{tu}+\sum_i[2(tu|ii)-(ti|iu)]$. Active electrons thus keep their full mutual interaction, while core and virtual electrons see a mean field. On $|0\rangle$ the core term gives $2\sum_if_{ii}$ and the virtual term gives zero. Choosing $C=E_{\rm core}-2\sum_if_{ii}$, where $E_{\rm core}$ is the energy of the closed core, therefore makes $H_0|0\rangle=E_0|0\rangle$.

Put $V=H-H_0$. The CAS component of $H|0\rangle$ is $E_0|0\rangle$, and so is $H_0|0\rangle$; hence $V|0\rangle$ has no CAS component and $\langle0|V|0\rangle=0$. Since $H$ moves at most two electrons, $V|0\rangle$ contains $h=0,1,2$ core holes and $p=0,1,2$ virtual electrons, without the pair $(0,0)$. These are the eight NEVPT2 classes, and $H_0$ conserves both $h$ and $p$.

The first-order function minimizes the Hylleraas functional

$$J[\chi]=\langle\chi|H_0-E_0|\chi\rangle+2\langle\chi|V|0\rangle,$$

provided that $H_0-E_0$ is positive on the space searched. A variation $\delta\chi$ gives $\langle\delta\chi|H_0-E_0|1\rangle=-\langle\delta\chi|V|0\rangle$. Taking $\delta\chi=|1\rangle$ shows that the minimum is $E_2=\langle1|V|0\rangle=-\langle1|H_0-E_0|1\rangle$. Expanding about the minimum, the linear terms cancel and

$$J[\chi]=E_2+\langle\chi-1|H_0-E_0|\chi-1\rangle. \tag{1}$$

The variants of NEVPT2 differ in the search space. The uncontracted form uses all functions of the eight classes. The partially contracted form uses the span of the two-electron excitations of $|0\rangle$ outside the CAS. The strongly contracted form uses one function $P_lV|0\rangle$ for each occupation pattern $l$ of the canonical core and virtual orbitals. Each space lies inside the preceding one, so $E_2$ rises, or stays equal, from the first variant to the last.

To find the density, assume that no other state of the same symmetry as $|0\rangle$ has the zeroth-order energy $E_0$, and consider the uncontracted expansion for $H_0+\lambda V$,

$$|\Psi\rangle=|0\rangle+\lambda|1\rangle+\lambda^2|2\rangle+\dots,\qquad\langle0|1\rangle=\langle0|2\rangle=0.$$

The squared norm is $1+\lambda^2\langle1|1\rangle+O(\lambda^3)$, whose inverse is $1-\lambda^2\langle1|1\rangle+O(\lambda^3)$. Multiplying this by $\langle\Psi|E_{pq}|\Psi\rangle$ and collecting powers gives

$$D^{[1]}_{pq}=\langle0|E_{pq}|1\rangle+\langle1|E_{pq}|0\rangle,$$

$$D^{[2]}_{pq}=\underbrace{\langle1|E_{pq}|1\rangle-\langle1|1\rangle D^{(0)}_{pq}}_{D^{(2)}_{pq}}+\underbrace{\langle0|E_{pq}|2\rangle+\langle2|E_{pq}|0\rangle}_{R_{pq}}. \tag{2}$$

The unrelaxed second-order density is $D^{(2)}$. It needs only $|0\rangle$ and $|1\rangle$. It leaves out $R$, which includes the change of the CAS coefficients at second order, and it also leaves out the orbital response that enters derivatives of the energy.

The trace follows from $\sum_pE_{pp}=\hat N$. Both $|0\rangle$ and $|1\rangle$ contain $N$ electrons, so

$$\sum_pD^{(2)}_{pp}=N\langle1|1\rangle-\langle1|1\rangle N=0. \tag{3}$$

The normalization term is essential: without it the trace would be $N\langle1|1\rangle$. The omitted part is traceless separately, since $\sum_pR_{pp}=2N\langle0|2\rangle=0$. Equation (3) uses no property of $|1\rangle$ beyond its electron number, and therefore holds for the contracted variants too.

The traces of single blocks need not vanish. Let $w_{hp}$ be the squared norm of the part of $|1\rangle$ in class $(h,p)$. With $n_c$ core orbitals and $n_{\rm act}$ active electrons, that part has $2n_c-h$ core, $n_{\rm act}+h-p$ active and $p$ virtual electrons. Subtracting the reference numbers gives

$$\mathrm{Tr}_{c}D^{(2)}=-\sum hw_{hp},\quad\mathrm{Tr}_{\rm act}D^{(2)}=\sum(h-p)w_{hp},\quad\mathrm{Tr}_{v}D^{(2)}=\sum pw_{hp}. \tag{4}$$

The correction moves electrons between the orbital spaces without creating any.

What does the omitted term do in each block? In the virtual block $E_{ab}|0\rangle=0$, so $R_{ab}=0$ and $D^{(0)}_{ab}=0$. In the core block $E_{ij}|0\rangle=2\delta_{ij}|0\rangle$, so $R_{ij}=4\delta_{ij}\langle0|2\rangle=0$. These two blocks of $D^{(2)}$ are therefore the complete second-order coefficients of the expectation density. In the active block $E_{tu}|0\rangle$ contains other CAS states, which $|2\rangle$ may contain as well, and nothing forces $R_{tu}$ to vanish. The same holds for the blocks that connect different orbital spaces.

The virtual block is thus simply

$$D_{ab}=\langle1|E_{ab}|1\rangle. \tag{5}$$

For any real vector $y$, $\sum_{ab}y_aD_{ab}y_b$ is the sum over spins of the squared norms of $\sum_by_ba_{b\sigma}|1\rangle$, so this matrix has no negative eigenvalue. It is also an energy derivative. Add $\kappa X=\kappa\sum_{ab}x_{ab}E_{ab}$, with symmetric $x$, to both $H_0$ and $H$. Then $V$ is unchanged, and $X|0\rangle=0$ leaves the reference unchanged. In the uncontracted functional only the explicit change of $H_0$ contributes to first order, because $J$ is stationary at $|1\rangle$:

$$\frac{dE_2}{d\kappa}=\langle1|X|1\rangle=\sum_{ab}x_{ab}D_{ab}. \tag{6}$$

An orbital with a large occupation is one whose energy strongly affects $E_2$.

The matrix can be computed without storing $|1\rangle$ as a vector over all determinants. Choose canonical virtuals, $f_{ab}=\varepsilon_a\delta_{ab}$, and write $H_0=H_{ca}+\sum_a\varepsilon_aE_{aa}$, where $H_{ca}$ acts only on core and active electrons. Removing a virtual electron from the part of $|1\rangle$ with $p=1$ defines $|X_{a\sigma}\rangle=a_{a\sigma}|1^{(1)}\rangle$. Since $a_{a\sigma}H_0=(H_0+\varepsilon_a)a_{a\sigma}$, applying $a_{a\sigma}$ to $(H_0-E_0)|1^{(1)}\rangle=-V|0\rangle^{(1)}$ gives

$$|X_{a\sigma}\rangle=-(H_{ca}+\varepsilon_a-E_0)^{-1}|w_{a\sigma}\rangle. \tag{7}$$

Here $|w_{a\sigma}\rangle$ is the part of $a_{a\sigma}H|0\rangle$ without virtual electrons; $H_0|0\rangle$ contributes nothing to it. In the two-electron operator the created virtual electron can come from either creation operator. Exchanging the two pairs of labels shows that both cases are equal, which cancels the factor $\tfrac12$:

$$|w_{a\sigma}\rangle=\sum_rh_{ar}a_{r\sigma}|0\rangle+\sum_{rst}(ar|st)E_{st}a_{r\sigma}|0\rangle,$$

with $r,s,t$ limited to core and active orbitals. For two virtual electrons, let $|X_{a\sigma,c\tau}\rangle=a_{c\tau}a_{a\sigma}|1^{(2)}\rangle$. The same two steps give

$$|X_{a\sigma,c\tau}\rangle=-(H_{ca}+\varepsilon_a+\varepsilon_c-E_0)^{-1}\sum_{rs}(ar|cs)\,a_{s\tau}a_{r\sigma}|0\rangle. \tag{8}$$

After $a_{b\sigma}$ has acted on a function with $p=2$, one virtual electron remains, so $\sum_{c\tau}a^\dagger_{c\tau}a_{c\tau}$ may be inserted as unity. Therefore

$$D_{ab}=\sum_\sigma\langle X_{a\sigma}|X_{b\sigma}\rangle+\sum_{c\sigma\tau}\langle X_{a\sigma,c\tau}|X_{b\sigma,c\tau}\rangle. \tag{9}$$

No class is coupled to another, because $E_{ab}$ changes neither $h$ nor $p$. The resolvents act only on core and active electrons, but their dimension still grows quickly with the active space.

The closed-shell limit checks the factors. Without active orbitals and with canonical Hartree–Fock orbitals, single excitations do not couple to $|0\rangle$, and (7) gives zero. Removing electrons from $i$ and $j$ costs $-\varepsilon_i-\varepsilon_j$, so the state in (8) is $\sum_{ij}t_{ij}^{ac}a_{j\tau}a_{i\sigma}|0\rangle$ with

$$t_{ij}^{ac}=\frac{(ai|cj)}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_c}.$$

For opposite spins the two-hole states are orthonormal and contribute $\sum_{ijc}t_{ij}^{ac}t_{ij}^{bc}$. For equal spins the exchanged pair also overlaps, with a minus sign, and $t_{ji}^{bc}=t_{ij}^{cb}$. Each case occurs twice, hence

$$D_{ab}=2\sum_{ijc}t_{ij}^{ac}\left(2t_{ij}^{bc}-t_{ij}^{cb}\right),$$

the virtual block of the unrelaxed MP2 density. Definition (5) thus extends the closed-shell construction to a reference with several important configurations.

The frozen natural orbitals (FNOs) are the eigenvectors of the virtual block,

$$\sum_bD_{ab}U_{bk}=n_kU_{ak},\qquad n_1\ge n_2\ge\dots\ge0. \tag{10}$$

One keeps the first $K$, projects $f_{ab}$ onto them, and diagonalizes the projected matrix if canonical orbitals are wanted. Core and active orbitals stay fixed. To see in what sense this choice is optimal, take any $K$ orthonormal virtual vectors $y_m$. Their total occupation is $\sum_kn_kp_k$, where $p_k=\sum_m(U_k\cdot y_m)^2$ satisfies $0\le p_k\le1$ and $\sum_kp_k=K$. The sum is largest when the $K$ largest $n_k$ have $p_k=1$. FNOs therefore retain the greatest possible occupation for given $K$. This does not prove that they give the smallest energy error.

The two criteria weight excitations differently. Consider one excited function with coupling $v$ to $|0\rangle$ and excitation energy $\Delta$. Its amplitude is $-v/\Delta$, its energy contribution $-v^2/\Delta$ and its weight $v^2/\Delta^2$. Occupation thus favours low-lying excitations more than energy does. If $\Delta$ approaches zero while $v$ does not, the function is an intruder state: its weight grows faster than its energy contribution, and if it contains virtual electrons, the leading FNOs adapt to it. If $\Delta$ is negative, the minimum principle fails as well.

For uncontracted NEVPT2 the truncation error can be bounded. Functions with no electron in a discarded orbital form a subspace on which the truncated calculation has the same matrix elements of $H_0$ and $V$ as the full one. The truncated energy $E_2(K)$ is therefore the minimum of $J$ on that subspace. These subspaces grow with $K$, so $E_2(K)$ falls, or stays equal, towards $E_2$ from above.

Let $\Pi$ project onto functions with at least one electron in a discarded orbital, and put $|d\rangle=\Pi|1\rangle$ and $\omega=\langle d|d\rangle$. Let $n_{\rm disc}=\sum_{k>K}n_k$. Each component of $|d\rangle$ has one or two discarded electrons, hence

$$\tfrac12n_{\rm disc}\le\omega\le n_{\rm disc}. \tag{11}$$

Inserting the trial function $|1\rangle-|d\rangle$ into (1) gives an upper bound on the error. For a lower bound, let $\gamma$ be the lowest eigenvalue of $H_0-E_0$ in the first-order space. The truncated solution differs from $|1\rangle$ by a function whose discarded part is $-|d\rangle$, so the squared norm of that function is at least $\omega$. Together,

$$\gamma\omega\le E_2(K)-E_2\le\langle d|H_0-E_0|d\rangle. \tag{12}$$

These statements are not claimed for strong contraction: its functions depend on the individual canonical orbitals, which change on truncation, so the search spaces need not be nested.

As an example, take four electrons in a one-dimensional box of length $9.0$ Å. Three centres with charges $1$, $3$ and $1$ stand $2.5$ Å apart, and all Coulomb interactions are softened, $1/|x|\to1/\sqrt{x^2+s^2}$ with $s=1.0$ Å. Ten sine functions form the basis and are part of the model; no basis-set limit is claimed. One core and two active orbitals are optimized, which leaves seven virtuals. The active natural occupations are $1.561$ and $0.439$, so a single closed-shell determinant is a poor reference.

The lowest value of $H_0-E_0$ in the first-order space is $\gamma=13.27$ eV, so there is no intruder. The uncontracted correction is $E_2=-0.16095$ eV, or $-0.005915$ hartree. Partial contraction gives the same value to all printed digits, an agreement that should not be assumed for larger active spaces. Strong contraction gives $-0.16003$ eV, which recovers $0.16003/0.16095=99.4\%$ of the uncontracted correction.

Two classes, $(0,1)$ and $(1,0)$, have zero weight to the printed precision. This follows from the optimized orbitals. In active natural orbitals the reference is $c_1|1^2\rangle+c_2|2^2\rangle$, with both coefficients nonzero. The function $E_{at}|0\rangle$ is then proportional to the singlet with one electron in $t$ and one in $a$, and these singlets span the part of class $(0,1)$ that can couple to $|0\rangle$. Stationarity under rotation of $t$ with $a$ requires $\langle0|HE_{at}|0\rangle=0$, so all the couplings vanish. For $(1,0)$, $E_{ti}|0\rangle$ is proportional to the singlet with one electron in $i$, one in $t$ and two in the other active orbital, and stationarity under core–active rotation removes it in the same way. The argument for $(0,1)$ uses the fact that there are only two active electrons; the one for $(1,0)$ also uses the fact that there are only two active orbitals.

The other weights illustrate (4). Classes with one virtual electron have total weight $0.0029312+0.0002054=0.0031366$. Those with two have $0.0002982+0.0008536+0.0005369=0.0016887$. The virtual trace is therefore

$$0.0031366+2(0.0016887)=0.0065140$$

electrons. The core trace is $-0.0052705$ and the active trace $-0.0012435$, so the sum is zero. The strongly contracted density has a virtual trace of $0.0064012$, lower than the uncontracted one by $1.7\%$.

The active block shows why the omitted term matters. The unrelaxed changes of the two active occupations are $-0.00278$ and $+0.00154$ electrons, while $R$ contributes $+0.01535$ and $-0.01535$. The complete second-order changes are

$$-0.00278+0.01535=+0.01257,\qquad0.00154-0.01535=-0.01381.$$

Both signs are reversed. In this model, the unrelaxed active block does not even give the sign of the complete second-order change in the active occupations. The virtual block has no such defect: the coefficient of $\lambda^2$ in the density, obtained as half the numerical second derivative from eigenvectors of $H_0+\lambda V$ in the same basis, agrees with (5) to $1.4\times10^{-12}$ electrons. A separate test confirmed the energy derivative (6). Complete at second order does not mean close to exact: at $\lambda=1$ the exact state in this basis has a virtual trace of $0.0157$ electrons, against $0.0065$ from (5), and lies $0.241$ eV below the CAS energy, against $0.161$ eV from $E_2$. Its active diagonal elements change by $+0.032$ and $-0.036$, with the signs of the complete second-order values.

The first three FNO occupations are $0.005098$, $0.001045$ and $0.000314$ electrons; the fourth is only $0.000038$. The errors $E_2(K)-E_2$ are compared below with those found by keeping the $K$ canonical virtuals of lowest energy.

| $K$ | FNO error (eV) | Canonical error (eV) |
|---|---|---|
| 2 | 0.0157 | 0.0589 |
| 3 | 0.0034 | 0.0218 |
| 4 | 0.00125 | 0.0113 |
| 6 | 0.00005 | 0.0013 |

With four orbitals, the FNO error is $0.00125/0.16095=0.8\%$ of the full correction, against $7.0\%$ for the canonical choice. Four FNOs do about as well as six canonical virtuals. The advantage at every $K$ computed is a result for this model, not a consequence of the optimality argument.

The bounds can be followed for $K=4$. The discarded occupation is $1.95\times10^{-5}$ electrons and the discarded weight is $\omega=1.83\times10^{-5}$, which lies between half that number and the number itself, as (11) requires. The lower bound is $13.27\ \text{eV}\times1.83\times10^{-5}=0.00024$ eV, and the upper bound is $0.00127$ eV. The actual error, $0.00125$ eV, lies close to the upper bound. The lower bound is weak here because it assigns the smallest excitation energy to the whole discarded part, and that energy belongs to class $(0,1)$, which has no weight. Since $H_0$ conserves $h$ and $p$, the bound can be applied class by class with each class's own lowest value; this raises it to $0.00059$ eV, still about half the actual error. Dividing the upper bound by $\omega$ gives the mean excitation energy of that part,

$$0.001265\ \text{eV}/(1.833\times10^{-5})\approx69\ \text{eV},$$

about five times $\gamma$. A small discarded occupation thus does not translate into an energy error through the lowest gap alone.

In practice, $D_{ab}$ requires the first-order function in the full virtual space, so the construction saves nothing in the NEVPT2 calculation that supplies it. The saving comes when a more expensive method is run afterwards in the reduced space. Bound (12) then still refers to $E_2$, not to the energy of the later method, whose convergence with $K$ has to be checked separately. For several electronic states, each reference gives its own virtual block. If a common orbital set is needed and the states share the same core and active orbitals, one can write these blocks in one common virtual basis and diagonalize their positively weighted average: the average has no negative eigenvalue, and the argument after (10) shows that its leading eigenvectors retain the largest average occupation. A state with a small weight in the average may still be described less well than the others, so its own discarded occupation should be examined. The numerical output lists the remaining class contributions, occupations and truncation errors.

## Computed values

```
Box length: 9.0 angstrom
Centre spacing: 2.5 angstrom
Softening length: 1.0 angstrom
Centre charges (units of e): 1.0 3.0 1.0
Electrons: 4; orbitals: 10; virtuals: 7
CAS energy: -116.18411 eV
Active occupations: 1.56113 0.43887 electrons
Core orbital energy: -21.8320 eV
Virtual energies (eV): -1.02 3.85 9.12 15.41 22.52 30.66 39.52
Lowest H0-E0 in first-order space: 13.2694 eV
E2 uncontracted: -0.160951 eV = -0.00591484 hartree
E2 partially contracted: -0.160951 eV
E2 strongly contracted: -0.160031 eV
First-order norm <1|1>: 0.0048258 (dimensionless)
Class: holes, particles, weight (no unit), E2 part (eV)
  0 1 0.0000000 -0.000000
  0 2 0.0002982 -0.010145
  1 0 0.0000000 -0.000000
  1 1 0.0029312 -0.076202
  1 2 0.0008536 -0.039304
  2 0 0.0000005 -0.000020
  2 1 0.0002054 -0.008902
  2 2 0.0005369 -0.026378
D2 core trace: -0.0052705 electrons
D2 active trace: -0.0012435 electrons
D2 virtual trace: 0.0065140 electrons
D2 total trace: -3.1e-19 electrons
SC virtual trace: 0.0064012 electrons
D2 active diagonal: -0.0027836 0.0015401 electrons
Omitted active term: 0.0153531 -0.0153531 electrons
Virtual block, max deviation from exact: 1.4e-12 electrons
FNO occupations (electrons):
  1 0.00509752
  2 0.00104500
  3 0.00031396
  4 0.00003801
  5 0.00001799
  6 0.00000096
  7 0.00000058
Kept; lost electrons FNO, canonical; E2 error (eV) FNO, canonical
  1 0.0014165 0.0023003 0.056896 0.083616
  2 0.0003715 0.0014617 0.015662 0.058881
  3 0.0000575 0.0004027 0.003402 0.021790
  4 0.0000195 0.0001847 0.001250 0.011324
  5 0.0000015 0.0000430 0.000110 0.003328
  6 0.0000006 0.0000156 0.000046 0.001324
Four FNOs, discarded weight: 0.00001833 (dimensionless)
Four FNOs, error bounds: 0.000243 to 0.001265 eV
```
